# Specific heat and electron count from two-dimensional Fermi sheets: a numerical check

```python
"""
Result under test: in a layered metal with one plane per formula unit, each
closed two-dimensional Fermi sheet adds
    gamma = pi k_B^2 N_A a^2 m / (3 hbar^2)
to the molar specific-heat coefficient (C = gamma T).
a: side of the square cell; A(E): k-space area of the sheet at energy E;
m = hbar^2 |dA/dE| / (2 pi): cyclotron mass; F = hbar A / (2 pi e): frequency.
Also tested: orbit quantization, thermal damping and the Luttinger count.
Model band: E = -2t(cos kx + cos ky) - 4t' cos kx cos ky, with k in units 1/a.
The Sr2RuO4 inputs are rough measured sizes, not precise data.
"""
from itertools import product
import numpy as np
from scipy.constants import k as kB, hbar, h, e, m_e, N_A
from scipy.optimize import brentq
from scipy.special import expit


def band(kx, ky, tp):
    """Band energy in units of t; tp = t'/t."""
    return (-2 * (np.cos(kx) + np.cos(ky))
            - 4 * tp * np.cos(kx) * np.cos(ky))


def sheet_area(energies, tp, hole=False):
    """Area enclosed by the contour, from radial bisection (units 1/a^2)."""
    energy = np.atleast_1d(energies)[:, None]
    theta = np.arange(400) * 2 * np.pi / 400
    centre = np.pi if hole else 0.0
    sign = -1.0 if hole else 1.0
    low = np.zeros((energy.shape[0], theta.size))
    high = np.full_like(low, np.pi)
    for _ in range(50):
        r = (low + high) / 2
        value = band(centre + r * np.cos(theta),
                     centre + r * np.sin(theta), tp)
        inside = sign * (value - energy) < 0
        low = np.where(inside, r, low)
        high = np.where(inside, high, r)
    return np.pi * np.mean(((low + high) / 2) ** 2, axis=1)


def gamma_formula(mass, a):
    return np.pi * kB**2 * N_A * a**2 * mass / (3 * hbar**2)


def damping(mass, temperature, field):
    x = 2 * np.pi**2 * kB * temperature * mass / (hbar * e * field)
    return x / np.sinh(x)


a = 0.39e-9
zone = (2 * np.pi) ** 2
t_joule = 0.3 * e
tp = 0.2

# Heat capacity from the total energy at fixed electron number.
# Midpoints in one quadrant represent the full zone by symmetry.
kpts = (np.arange(500) + 0.5) * np.pi / 500
levels = band(kpts[:, None], kpts[None, :], tp)


def energy_at_fixed_number(number, kt, guess):
    def excess(mu):
        return 2 * np.mean(expit((mu - levels) / kt)) - number
    mu = brentq(excess, guess - 0.3, guess + 0.3, xtol=1e-12)
    return 2 * np.mean(levels * expit((mu - levels) / kt)), mu


print("MODEL BAND: t = 0.3 eV, t'/t = %.1f, a = %.2f nm" % (tp, a * 1e9))
for name, fermi, hole in (("electron", -1.0, False), ("hole", 2.0, True)):
    step = 1e-3
    area = sheet_area(fermi, tp, hole)[0]
    slope = (sheet_area(fermi + step, tp, hole)[0]
             - sheet_area(fermi - step, tp, hole)[0]) / (2 * step)
    assert (slope < 0) == hole
    mass = hbar**2 * abs(slope) / (2 * np.pi * a**2 * t_joule)
    number = 2 * (1 - area / zone) if hole else 2 * area / zone
    cold, hot = 0.02, 0.03
    u_cold, mu_cold = energy_at_fixed_number(number, cold, fermi)
    u_hot, _ = energy_at_fixed_number(number, hot, fermi)
    coefficient = 2 * (u_hot - u_cold) / (hot**2 - cold**2)
    gamma_direct = N_A * kB**2 * coefficient / t_joule
    gamma_mass = gamma_formula(mass, a)
    # Finite-temperature corrections are of order (kT/t)^2.
    assert abs(gamma_direct / gamma_mass - 1) < 0.01
    assert abs(mu_cold - fermi) < 0.005

    # Average the phase hbar A(E)/(eB) over the thermal window.
    kt, field = 0.005, 150.0
    x = np.linspace(-30, 30, 601)
    weight = 1 / (4 * np.cosh(x / 2) ** 2)
    phase = sheet_area(fermi + kt * x, tp, hole) * hbar / (e * field * a**2)
    phase -= area * hbar / (e * field * a**2)
    average = abs(np.sum(weight * np.exp(1j * phase)) * (x[1] - x[0]))
    predicted = damping(mass, kt * t_joule / kB, field)
    # The remaining difference comes from curvature of A(E).
    assert abs(average / predicted - 1) < 0.02
    print("%s sheet: Fermi energy %.1f t, area/zone %.4f, mass %.4f m_e"
          % (name, fermi, area / zone, mass / m_e))
    print("  electrons per cell %.4f; mu at kT=0.02t: %.5f t"
          % (number, mu_cold))
    print("  gamma from energy %.4f, from mass %.4f mJ/(mol K^2)"
          % (gamma_direct * 1e3, gamma_mass * 1e3))
    print("  damping: thermal average %.4f, X/sinh X %.4f"
          % (average, predicted))

# Exact lattice levels in a field of 1/q flux quantum per cell, with t'=0.
worst = 0.0
for q in (101, 151):
    matrix = np.diag(-2 * np.cos(2 * np.pi * np.arange(q) / q))
    for j in range(q):
        matrix[j, (j + 1) % q] -= 1
        matrix[(j + 1) % q, j] -= 1
    landau = np.linalg.eigvalsh(matrix)[:20]
    index = sheet_area(landau, 0.0) * q / zone
    worst = max(worst, np.max(np.abs(index - np.arange(20) - 0.5)))
assert worst < 0.01
print("orbit quantization: largest error in n+1/2, 20 levels: %.5f" % worst)

# Rough measured sizes for Sr2RuO4.
names = ("alpha", "beta", "gamma")
freq = np.array([3.0, 13.0, 19.0]) * 1e3
masses = np.array([3.3, 7.0, 16.0])
gamma_measured = 38e-3
f_zone = h / (e * a**2)
fractions = freq / f_zone
contributions = gamma_formula(masses * m_e, a)
total = contributions.sum()
damp = damping(masses * m_e, 0.1, 10.0)
print("Sr2RuO4, ROUGH INPUTS: a = %.2f nm" % (a * 1e9))
print("full-zone frequency: %.2f kT" % (f_zone / 1e3))
print("gamma for one sheet with m = m_e: %.3f mJ/(mol K^2)"
      % (gamma_formula(m_e, a) * 1e3))
for i, name in enumerate(names):
    kf = np.sqrt(2 * e * freq[i] / hbar)
    print("%s: F %.1f kT, mass %.1f m_e, area/zone %.4f"
          % (name, freq[i] / 1e3, masses[i], fractions[i]))
    print("  mean k_F %.2f nm^-1, gamma part %.2f mJ/(mol K^2)"
          % (kf * 1e-9, contributions[i] * 1e3))
    print("  damping factor at 0.1 K and 10 T: %.3f" % damp[i])

# Carry half a unit in the last stated digit through both totals.
da = 0.005e-9
dm = np.array([0.05, 0.05, 0.5])
df = np.array([0.05, 0.5, 0.5]) * 1e3
gamma_low = gamma_formula((masses - dm).sum() * m_e, a - da)
gamma_high = gamma_formula((masses + dm).sum() * m_e, a + da)
signs = np.array([-1, 1, 1])
count = 2 + 2 * np.dot(signs, fractions)
net = np.dot(signs, freq)
count_low = 2 + 2 * (net - df.sum()) * e * (a - da)**2 / h
count_high = 2 + 2 * (net + df.sum()) * e * (a + da)**2 / h
print("sum of masses: %.1f m_e" % masses.sum())
print("gamma sum: %.1f mJ/(mol K^2), rounding interval %.1f to %.1f"
      % (total * 1e3, gamma_low * 1e3, gamma_high * 1e3))
print("rough measured gamma: %.0f mJ/(mol K^2); sum/measured %.3f"
      % (gamma_measured * 1e3, total / gamma_measured))
print("Luttinger count: %.3f, rounding interval %.3f to %.3f"
      % (count, count_low, count_high))
print("deviation of count from 4: %.1f percent" % (100 * (count / 4 - 1)))
print("Counts for all carrier signs (alpha, beta, gamma; h=hole):")
for choice in product((1, -1), repeat=3):
    filled = sum(2 * f if s > 0 else 2 * (1 - f)
                 for s, f in zip(choice, fractions))
    label = "".join("e" if s > 0 else "h" for s in choice)
    print("  %s: %.3f electrons" % (label, filled))

# Two-figure inputs justify agreement only at the level of several percent.
assert abs(total / gamma_measured - 1) < 0.10
assert abs(count / 4 - 1) < 0.05
print("all tests passed")
```

Output:

```
MODEL BAND: t = 0.3 eV, t'/t = 0.2, a = 0.39 nm
electron sheet: Fermi energy -1.0 t, area/zone 0.2895, mass 1.1329 m_e
  electrons per cell 0.5790; mu at kT=0.02t: -1.00018 t
  gamma from energy 1.6977, from mass 1.6968 mJ/(mol K^2)
  damping: thermal average 0.5718, X/sinh X 0.5718
hole sheet: Fermi energy 2.0 t, area/zone 0.1704, mass 1.6394 m_e
  electrons per cell 1.6591; mu at kT=0.02t: 2.00014 t
  gamma from energy 2.4576, from mass 2.4553 mJ/(mol K^2)
  damping: thermal average 0.3428, X/sinh X 0.3428
orbit quantization: largest error in n+1/2, 20 levels: 0.00257
Sr2RuO4, ROUGH INPUTS: a = 0.39 nm
full-zone frequency: 27.19 kT
gamma for one sheet with m = m_e: 1.498 mJ/(mol K^2)
alpha: F 3.0 kT, mass 3.3 m_e, area/zone 0.1103
  mean k_F 3.02 nm^-1, gamma part 4.94 mJ/(mol K^2)
  damping factor at 0.1 K and 10 T: 0.962
beta: F 13.0 kT, mass 7.0 m_e, area/zone 0.4781
  mean k_F 6.28 nm^-1, gamma part 10.48 mJ/(mol K^2)
  damping factor at 0.1 K and 10 T: 0.843
gamma: F 19.0 kT, mass 16.0 m_e, area/zone 0.6988
  mean k_F 7.60 nm^-1, gamma part 23.96 mJ/(mol K^2)
  damping factor at 0.1 K and 10 T: 0.452
sum of masses: 26.3 m_e
gamma sum: 39.4 mJ/(mol K^2), rounding interval 37.5 to 41.3
rough measured gamma: 38 mJ/(mol K^2); sum/measured 1.037
Luttinger count: 4.133, rounding interval 4.003 to 4.267
deviation of count from 4: 3.3 percent
Counts for all carrier signs (alpha, beta, gamma; h=hole):
  eee: 2.574 electrons
  eeh: 1.779 electrons
  ehe: 2.662 electrons
  ehh: 1.867 electrons
  hee: 4.133 electrons
  heh: 3.338 electrons
  hhe: 4.221 electrons
  hhh: 3.426 electrons
all tests passed
```
